**PAW energies: variational in the smooth basis, not in the partial waves**

The program treats one s electron in the potential −2e^(−r)/r, in a sphere of radius 8 bohr with augmentation radius 1 bohr. It compares the true lowest energy with the lowest eigenvalue of the PAW pencil (H̃, S̃) for one and two partial waves. A one-wave set is "matched" if its projector is proportional to χ₁ = (H_s − ε₁)φ̃₁, where H_s contains the smooth local potential, φ̃₁ is the pseudo wave and ε₁ its reference energy.

It asserts, for four of the data sets, that the PAW energy falls monotonically with the number of sine functions, and, for the six sets with ε₁ = −0.20 and −0.55 hartree, that the overlap is positive and that no ghost state appears. It also asserts the formula for the terms dropped by the one-centre expansion and the leading-order error formulas for a matched projector and, with the reference at the true energy, for a slightly mismatched one; the term linear in the reference offset is not tested. The untruncated energy is asserted to reach the true energy in the complete-basis limit and to stay above it with 12 sines.

The output shows that a second wave lowers the matched energy at ε₁ = −0.20 hartree by 3.73 millihartree. It raises the mismatched energy at ε₁ = −0.55 hartree by 12.54 millihartree.

## Check in Python

```python
# Result under test: for a fixed PAW data set the lowest eigenvalue falls
# monotonically with the smooth basis, but adding a partial wave can raise or
# lower it, because the truncated one-centre formula is no expectation value.
# Model: radial s wave u(r), u(0)=u(R)=0, H = -1/2 d2/dr2 + v, hartree and bohr.
# F: true partial waves; G: pseudo waves; chi: (H_s - energy) G; proj: dual
# projectors; Q, dH: one-centre overlap and energy differences; rc: sphere radius.
# mix: one-wave projector function (1-mix)*chi1 + mix*chi2; 0 means matched.
from functools import lru_cache
from math import factorial
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial as Poly
from numpy.polynomial.legendre import leggauss, legvander
from scipy.integrate import solve_ivp
from scipy.linalg import eigh

Z, KAPPA, RC, R = 2.0, 1.0, 1.0, 8.0
REF_A, REF_B, REF2 = -0.2, -0.55, 0.5
SHAPE = 0.1
N_IN, N_OUT = 24, 40


def v_true(r):
    return -Z * np.exp(-KAPPA * r) / r


def interval(a, b, n):
    t, w = leggauss(n)
    return 0.5 * (b - a) * t + 0.5 * (a + b), 0.5 * (b - a) * w


ri, wi = interval(0.0, RC, 80)
ro, wo = interval(RC, R, 240)
r, w = np.concatenate([ri, ro]), np.concatenate([wi, wo])
NI = len(ri)


@lru_cache(maxsize=None)
def regular_solution(energy):
    """Power series of the regular solution with u'(0)=1."""
    pot = [-Z * (-KAPPA) ** j / factorial(j) for j in range(60)]
    a = np.zeros(60)
    a[1] = 1.0
    for k in range(2, 60):
        total = sum(pot[j] * a[k - 1 - j] for j in range(k - 1))
        a[k] = 2 * (total - energy * a[k - 2]) / (k * (k - 1))
    return Poly(a)


def match(values, powers):
    """Polynomial with given powers and given derivatives 0..3 at rc."""
    mono = [Poly([0.0] * p + [1.0]) for p in powers]
    mat = [[(m.deriv(k) if k else m)(RC) for m in mono] for k in range(4)]
    full = np.zeros(max(powers) + 1)
    full[list(powers)] = np.linalg.solve(np.array(mat), np.array(values))
    return Poly(full)


hump_wave = Poly([0.0, 1.0]) * Poly([1.0, 0.0, -1.0 / RC**2]) ** 4


@lru_cache(maxsize=None)
def smooth_wave(energy, shape):
    u = regular_solution(energy)
    base = match([(u.deriv(k) if k else u)(RC) for k in range(4)], (1, 3, 5, 7))
    return base + shape * hump_wave


x = sp.symbols("x", positive=True)
v_sym = -Z * sp.exp(-KAPPA * x) / x
v_der = [float(sp.diff(v_sym, x, k).subs(x, RC)) if k else float(v_sym.subs(x, RC))
         for k in range(4)]
v_soft = match(v_der, (0, 2, 4, 6))
v_pseudo = v_true(r)
v_pseudo[:NI] = v_soft(ri)
vsi = v_pseudo[:NI]


def residual_function(wave, energy):
    return -0.5 * wave.deriv(2)(ri) + (vsi - energy) * wave(ri)


class PawSet:
    def __init__(self, energies, mix=0.0):
        self.energies = np.array(energies)
        phi = [regular_solution(e) for e in energies]
        smooth = [smooth_wave(e, SHAPE if i else 0.0)
                  for i, e in enumerate(energies)]
        self.F = np.array([f(ri) for f in phi])
        self.G = np.array([f(ri) for f in smooth])
        self.dF = np.array([f.deriv()(ri) for f in phi])
        self.dG = np.array([f.deriv()(ri) for f in smooth])
        self.chi = np.array([residual_function(f, e)
                             for f, e in zip(smooth, energies)])
        self.B = (self.G * wi) @ self.chi.T
        span = self.chi
        if len(energies) == 1:
            chi2 = residual_function(smooth_wave(REF2, SHAPE), REF2)
            span = (1 - mix) * self.chi + mix * chi2
        self.proj = np.linalg.inv((self.G * wi) @ span.T).T @ span
        self.Q = (self.F * wi) @ self.F.T - (self.G * wi) @ self.G.T
        self.dH = (0.5 * (self.dF * wi) @ self.dF.T
                   + (self.F * wi * v_true(ri)) @ self.F.T
                   - 0.5 * (self.dG * wi) @ self.dG.T
                   - (self.G * wi * vsi) @ self.G.T)


def element_basis():
    """Continuous two-element polynomial basis: the complete-basis limit."""
    val, der = [], []
    for a, b, n, part in ((0.0, RC, N_IN, slice(0, NI)),
                          (RC, R, N_OUT, slice(NI, None))):
        leg = legvander((2 * r[part] - a - b) / (b - a), n + 1)
        for k in range(1, n + 1):
            f, g = np.zeros_like(r), np.zeros_like(r)
            norm = np.sqrt(4 * k + 2)
            f[part] = (leg[:, k + 1] - leg[:, k - 1]) / norm
            g[part] = (2 * k + 1) * leg[:, k] * 2 / (b - a) / norm
            val.append(f)
            der.append(g)
    val.append(np.where(r < RC, r / RC, (R - r) / (R - RC)))
    der.append(np.where(r < RC, 1 / RC, -1 / (R - RC)))
    return np.array(val), np.array(der)


def sine_basis(n):
    k = np.arange(1, n + 1)[:, None] * np.pi / R
    return np.sqrt(2 / R) * np.sin(k * r), np.sqrt(2 / R) * k * np.cos(k * r)


def matrices(basis, pot):
    val, der = basis
    return (0.5 * (der * w) @ der.T + (val * w * pot) @ val.T, (val * w) @ val.T)


def paw_matrices(basis, ps):
    h, s = matrices(basis, v_pseudo)
    c = (basis[0][:, :NI] * wi) @ ps.proj.T
    dh = 0.5 * (ps.dH + ps.dH.T)
    return h + c @ dh @ c.T, s + c @ ps.Q @ c.T


def full_matrices(basis, ps):
    """True H and unit overlap between the transformed functions T b."""
    val, der = basis[0].copy(), basis[1].copy()
    c = (val[:, :NI] * wi) @ ps.proj.T
    val[:, :NI] += c @ (ps.F - ps.G)
    der[:, :NI] += c @ (ps.dF - ps.dG)
    return matrices((val, der), v_true(r))


def levels(pair):
    return eigh(*pair, eigvals_only=True)


elem = element_basis()
h_true, s_true = matrices(elem, v_true(r))
true_levels, true_vecs = eigh(h_true, s_true)
E_EXACT = float(true_levels[0])

# Independent check of the true energy: outward integration reaches u(R)=0.
u0 = regular_solution(E_EXACT)
shot = solve_ivp(lambda q, y: [y[1], 2 * (v_true(q) - E_EXACT) * y[0]], (RC, R),
                 [u0(RC), u0.deriv()(RC)], method="DOP853", rtol=1e-11, atol=1e-14)
assert abs(shot.y[0, -1]) < 1e-5 * abs(u0(RC))

print(f"strength {Z:.1f} hartree bohr, screening {KAPPA:.1f} 1/bohr")
print(f"rc = {RC:.1f} bohr, R = {R:.1f} bohr")
print(f"first references {REF_A:.2f} or {REF_B:.2f}, second {REF2:.2f} hartree")
print(f"shape parameter of second pseudo wave: {SHAPE:.2f}")
print(f"true lowest energy: {E_EXACT:.6f} hartree")
print(f"true second energy: {true_levels[1]:.6f} hartree")

limit = {}
for ref in (REF_A, REF_B):
    print(f"-- first reference {ref:.2f} hartree")
    for name, refs, mix in (("1 wave matched", (ref,), 0.0),
                            ("1 wave mismatched", (ref,), 1.0),
                            ("2 waves", (ref, REF2), 0.0)):
        ps = PawSet(refs, mix)
        # One-centre energies from gradients agree with the projector algebra.
        assert np.allclose(ps.dH, ps.Q * ps.energies - ps.B, atol=1e-9)
        pair = paw_matrices(elem, ps)
        floor = eigh(pair[1], s_true, eigvals_only=True)[0]
        assert floor > 0
        lev = levels(pair)
        assert lev[0] < 0 < lev[1]          # no ghost: one bound state only
        limit[ref, name] = lev[0]
        # Untruncated energy: exact in the complete basis, above it otherwise.
        assert abs(levels(full_matrices(elem, ps))[0] - E_EXACT) < 1e-7
        full12 = levels(full_matrices(sine_basis(12), ps))[0]
        assert full12 > E_EXACT - 1e-9
        print(f"{name}: {lev[0]:.6f} hartree, "
              f"error {1e3 * (lev[0] - E_EXACT):.4f} mhartree")
        print(f"  least overlap eigenvalue {floor:.3f}; "
              f"untruncated, 12 sines {full12:.6f} hartree")
    for name in ("1 wave matched", "1 wave mismatched"):
        step = limit[ref, "2 waves"] - limit[ref, name]
        print(f"adding wave 2 to {name}: {1e3 * step:.4f} mhartree")

# Adding the second wave lowers one energy and raises the other.
assert limit[REF_A, "1 wave matched"] > E_EXACT
assert limit[REF_A, "2 waves"] < limit[REF_A, "1 wave matched"]
assert limit[REF_B, "1 wave mismatched"] < E_EXACT
assert limit[REF_B, "2 waves"] > limit[REF_B, "1 wave mismatched"]

# Monotone convergence in nested sine bases, for fixed data sets.
sizes = (8, 12, 16, 24, 64)
print("-- PAW energy in hartree against number of sines")
print("sines: " + ", ".join(str(n) for n in sizes))
for ref, name, refs, mix in ((REF_A, "1 wave matched", (REF_A,), 0.0),
                             (REF_A, "2 waves", (REF_A, REF2), 0.0),
                             (REF_B, "1 wave mismatched", (REF_B,), 1.0),
                             (REF_B, "2 waves", (REF_B, REF2), 0.0)):
    ps = PawSet(refs, mix)
    seq = np.array([levels(paw_matrices(sine_basis(m), ps))[0] for m in sizes])
    assert np.all(np.diff(seq) < 1e-10)
    assert np.all(seq > limit[ref, name] - 1e-8)
    assert abs(seq[-1] - limit[ref, name]) < 1e-5
    print(f"{ref:.2f}, {name}: " + ", ".join(f"{e:.6f}" for e in seq))

# The terms dropped by the one-centre formula, for the one-wave eigenstate.
print("-- dropped terms, one wave, hartree (PAW-normalized state)")
for ref, mix, name in ((REF_A, 0.0, "matched"), (REF_B, 1.0, "mismatched")):
    ps = PawSet((ref,), mix)
    ev, vec = eigh(*paw_matrices(elem, ps))
    psi = (vec[:, 0] @ elem[0])[:NI]
    amp = np.sum(wi * ps.proj[0] * psi)
    rest = psi - amp * ps.G[0]
    cross = 2 * amp * (ref - ev[0]) * np.sum(wi * rest * (ps.F[0] - ps.G[0]))
    misfit = -2 * amp * np.sum(wi * rest * ps.chi[0])
    local = np.sum(wi * rest**2 * (v_true(ri) - vsi))
    hf, sf = full_matrices(elem, ps)
    direct = vec[:, 0] @ (hf - ev[0] * sf) @ vec[:, 0]
    assert abs(direct - cross - misfit - local) < 1e-8
    print(f"{ref:.2f}, {name}: offset term {cross:.6f}, misfit term {misfit:.6f}")
    print(f"  local term {local:.6f}, sum {direct:.6f}")

# Interior response with zero boundary value at rc, for the normalized state.
scale2 = (true_vecs[-1, 0] / u0(RC)) ** 2
inner = slice(0, N_IN)
b_in = elem[0][inner, :NI] * wi


def paw_error(refs, mix=0.0):
    return levels(paw_matrices(elem, PawSet(refs, mix)))[0] - E_EXACT


def inner_operator(ps):
    h, s = paw_matrices(elem, ps)
    return (h - E_EXACT * s)[inner, inner]


print("-- matched projector: error / (reference offset)^2, 1/hartree")
ps = PawSet((E_EXACT,))
src = b_in @ ps.F[0]
src_paw = b_in @ ps.G[0] + (b_in @ ps.proj[0]) * ps.Q[0, 0]
k_true = scale2 * src @ np.linalg.solve(
    (h_true - E_EXACT * s_true)[inner, inner], src)
k_paw = scale2 * src_paw @ np.linalg.solve(inner_operator(ps), src_paw)
d = 0.005
measured = 0.5 * sum(paw_error((E_EXACT + t,)) for t in (d, -d)) / d**2
assert np.isclose(measured, k_true - k_paw, rtol=0.01, atol=1e-4)
print(f"K true {k_true:.5f}, K PAW {k_paw:.5f}")
print(f"predicted {k_true - k_paw:.5f}, measured {measured:.5f}")

print("-- reference at the true energy, slightly mismatched projector")
tau = 0.02
predicted, found = 0.0, 0.0
for mix in (tau, -tau):
    ps = PawSet((E_EXACT,), mix)
    op = inner_operator(ps)
    assert np.linalg.eigvalsh(op)[0] > 0    # relaxation can only lower
    rho = b_in @ (ps.chi[0] - ps.proj[0] * ps.B[0, 0])
    predicted -= 0.5 * scale2 * rho @ np.linalg.solve(op, rho)
    found += 0.5 * paw_error((E_EXACT,), mix)
assert found < 0 and np.isclose(found, predicted, rtol=0.02)
print(f"mixing +-{tau:.2f}, mean error: predicted {1e6 * predicted:.3f}, "
      f"measured {1e6 * found:.3f} microhartree")

# Matched one-wave and two-wave sets are both exact at this reference.
one, two = paw_error((E_EXACT,)), paw_error((E_EXACT, REF2))
assert abs(one) < 1e-8 and abs(two) < 1e-8
big = paw_error((E_EXACT,), 1.0)
assert big < 0
print(f"fully mismatched, same reference: error {1e3 * big:.4f} mhartree")
print("matched 1 wave and 2 waves: errors below 1e-8 hartree")

print("tests ok")
```

Printed output:

```
strength 2.0 hartree bohr, screening 1.0 1/bohr
rc = 1.0 bohr, R = 8.0 bohr
first references -0.20 or -0.55, second 0.50 hartree
shape parameter of second pseudo wave: 0.10
true lowest energy: -0.592468 hartree
true second energy: 0.097304 hartree
-- first reference -0.20 hartree
1 wave matched: -0.588741 hartree, error 3.7272 mhartree
  least overlap eigenvalue 1.000; untruncated, 12 sines -0.586817 hartree
1 wave mismatched: -0.573676 hartree, error 18.7919 mhartree
  least overlap eigenvalue 1.000; untruncated, 12 sines -0.586597 hartree
2 waves: -0.592470 hartree, error -0.0023 mhartree
  least overlap eigenvalue 0.513; untruncated, 12 sines -0.589038 hartree
adding wave 2 to 1 wave matched: -3.7295 mhartree
adding wave 2 to 1 wave mismatched: -18.7942 mhartree
-- first reference -0.55 hartree
1 wave matched: -0.592429 hartree, error 0.0393 mhartree
  least overlap eigenvalue 1.000; untruncated, 12 sines -0.585804 hartree
1 wave mismatched: -0.605006 hartree, error -12.5385 mhartree
  least overlap eigenvalue 1.000; untruncated, 12 sines -0.585540 hartree
2 waves: -0.592468 hartree, error 0.0000 mhartree
  least overlap eigenvalue 0.711; untruncated, 12 sines -0.586902 hartree
adding wave 2 to 1 wave matched: -0.0393 mhartree
adding wave 2 to 1 wave mismatched: 12.5385 mhartree
-- PAW energy in hartree against number of sines
sines: 8, 12, 16, 24, 64
-0.20, 1 wave matched: -0.501187, -0.582041, -0.588447, -0.588720, -0.588741
-0.20, 2 waves: -0.539928, -0.588985, -0.590681, -0.592373, -0.592470
-0.55, 1 wave mismatched: -0.457560, -0.576497, -0.602638, -0.604932, -0.605006
-0.55, 2 waves: -0.521842, -0.586900, -0.592151, -0.592445, -0.592468
-- dropped terms, one wave, hartree (PAW-normalized state)
-0.20, matched: offset term -0.001712, misfit term -0.000000
  local term -0.001098, sum -0.002810
-0.55, mismatched: offset term 0.000118, misfit term 0.030424
  local term -0.001216, sum 0.029326
-- matched projector: error / (reference offset)^2, 1/hartree
K true 0.32599, K PAW 0.30447
predicted 0.02152, measured 0.02152
-- reference at the true energy, slightly mismatched projector
mixing +-0.02, mean error: predicted -6.754, measured -6.754 microhartree
fully mismatched, same reference: error -15.9593 mhartree
matched 1 wave and 2 waves: errors below 1e-8 hartree
tests ok
```
